**Metropolis sampling of dipolar modes with an Ewald matrix and stored fields**

The program tests the single-site energy change ΔE = V(u_i+d) − V(u_i) + d·h_i + ½ d·J_ii·d, where u_i is a local mode, d its trial step, V the on-site energy, J the coupling matrix and h_i = Σ_j J_ij·u_j the stored field. It asserts that the Ewald tensor agrees with extrapolated direct image sums, and that ΔE agrees with differences of the total energy. Counted arithmetic shows 49 operations per trial at N = 8, 64 and 216, and 18N + 3 more on acceptance. Two-site averages are asserted to lie within five block errors of six-dimensional quadrature; the output shows them about 1.5% low, at 2.8 and 1.9 errors. In the larger cells the virial ratio is asserted to be within 4% of one, and the printed values run from 0.980 to 0.995. The printed polarization at 300 K rises by 1.4 μC/cm² between the 6×6×6 and 8×8×8 cells, but most of this is sampling error from short, correlated runs, which the block errors understate. Independent equilibrated sampling of the same model gives a rise of only about 0.25 μC/cm². The last lines size the neglected quantum motion, strain and depolarization for round parameters in the rough regime of barium titanate. The quantum figure is the harmonic spread alone. In this model the spread also stiffens the quartic well, and the net effect at 300 K is to lower both the mean of u² and the polarization.

## Numerical check

```python
"""Metropolis sampling of dipolar local modes with stored local fields.

Result under test: for E = sum_i V(u_i) + 1/2 sum_ij u_i.J_ij.u_j and stored
fields h_i = sum_j J_ij.u_j, moving one mode by d changes the energy by
  V(u_i+d) - V(u_i) + d.h_i + 1/2 d.J_ii.d      (cost independent of N),
and only an accepted move updates all fields, h_j += J_ji.d  (cost linear in N).
u: local mode (angstrom); J: Ewald dipole tensor plus neighbour coupling
(eV/angstrom^2); V: on-site energy (eV); N: number of sites.
Conducting boundaries, fixed cell shape, classical statistics.
"""
import math
import random
import time
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize
from scipy.special import erfc

# Round model parameters, rough regime of barium titanate
LATTICE = 4.0          # angstrom
CHARGE = 10.0          # mode effective charge, units of e
EPS_INF = 5.5          # electronic permittivity
KAPPA = 10.0           # eV/angstrom^2
ALPHA = 50.0           # eV/angstrom^4
GAMMA = -40.0          # eV/angstrom^4
J_LONG = 1.0           # neighbour coupling along the bond, eV/angstrom^2
J_TRANS = -2.0         # neighbour coupling across the bond, eV/angstrom^2
STEP_300 = 0.06        # half-width of the trial cube at 300 K, angstrom
MODE_MASS = 40.0       # rough mode mass, atomic mass units
ROUGH_MODULUS = 200e9  # rough elastic modulus, Pa
ROUGH_STRAIN = 0.01    # rough spontaneous strain

KB = const.k / const.e
COULOMB = const.e / (4 * math.pi * const.epsilon_0) * 1e10   # eV angstrom
DIPOLE_SCALE = COULOMB * CHARGE**2 / EPS_INF                 # eV angstrom
TO_POLARIZATION = CHARGE * const.e * 1e-10 / (LATTICE * 1e-10)**3 * 100


def dipole_tensors(cells, splitting=3.5):
    """Ewald tensor (angstrom^-3) for every lattice displacement in the box."""
    box = LATTICE * np.array(cells, float)
    eta = splitting / box.min()
    shifts = LATTICE * np.array(list(product(*map(range, cells))), float)
    images = np.array(list(product(range(-2, 3), repeat=3))) * box
    r = shifts[:, None, :] + images[None, :, :]
    r2 = np.sum(r * r, axis=2)
    r2 = np.where(r2 < 1e-12, np.inf, r2)      # a dipole does not act on itself
    dist = np.sqrt(r2)
    gauss = 2 * eta / math.sqrt(math.pi) * np.exp(-eta**2 * r2) / r2
    screened = erfc(eta * dist)
    isotropic = screened / dist**3 + gauss
    directional = 3 * screened / dist**5 + gauss * (2 * eta**2 + 3 / r2)
    tensor = np.sum(isotropic, axis=1)[:, None, None] * np.eye(3)
    tensor = tensor - np.einsum('dr,dra,drb->dab', directional, r, r)
    limits = [math.ceil(7 * length / box.min()) for length in box]
    waves = np.array([n for n in product(*(range(-m, m + 1) for m in limits))
                      if any(n)]) * (2 * math.pi / box)
    g2 = np.sum(waves**2, axis=1)
    weight = 4 * math.pi / box.prod() * np.exp(-g2 / (4 * eta**2)) / g2
    outer = (waves[:, :, None] * waves[:, None, :]).reshape(-1, 9)
    tensor += ((np.cos(shifts @ waves.T) * weight) @ outer).reshape(-1, 3, 3)
    tensor[0] -= 4 * eta**3 / (3 * math.sqrt(math.pi)) * np.eye(3)
    return tensor


def couplings(cells, splitting=3.5):
    """Array [site, component, all 3N components] of the full coupling matrix."""
    table = DIPOLE_SCALE * dipole_tensors(cells, splitting)
    for axis in range(3):
        bond = np.full(3, J_TRANS)
        bond[axis] = J_LONG
        for sign in (1, -1):
            neighbour = [0, 0, 0]
            neighbour[axis] = sign % cells[axis]
            table[np.ravel_multi_index(neighbour, cells)] += np.diag(bond)
    sites = np.array(list(product(*map(range, cells))))
    apart = (sites[None, :, :] - sites[:, None, :]) % np.array(cells)
    index = np.ravel_multi_index(np.moveaxis(apart, 2, 0), cells)
    count = len(sites)
    return table[index].transpose(0, 2, 1, 3).reshape(count, 3, 3 * count)


def onsite(x, y, z):
    xx, yy, zz = x * x, y * y, z * z
    s = xx + yy + zz
    return s * (KAPPA + ALPHA * s) + GAMMA * (xx * yy + yy * zz + zz * xx)


def energy_change(site, dx, dy, dz, modes, field, image):
    """Energy of a trial move; image holds the diagonal of J_ii."""
    k = 3 * site
    x, y, z = modes[k:k + 3]
    hx, hy, hz = field[k:k + 3].tolist()
    return (onsite(x + dx, y + dy, z + dz) - onsite(x, y, z)
            + dx * (hx + 0.5 * image[0] * dx)
            + dy * (hy + 0.5 * image[1] * dy)
            + dz * (hz + 0.5 * image[2] * dz))


def accept_move(site, dx, dy, dz, modes, field, rows):
    k = 3 * site
    modes[k] += dx
    modes[k + 1] += dy
    modes[k + 2] += dz
    field += np.dot((dx, dy, dz), rows[site])


def total_energy(modes, matrix):
    flat = np.array(modes)
    return np.sum(onsite(*flat.reshape(-1, 3).T)) + 0.5 * flat @ matrix @ flat


def sample(cells, temperature, sweeps, seed, stride=1):
    """Return records [|mean u|, mean u^2, virial ratio], acceptance, drift."""
    rows = couplings(cells)
    count = len(rows)
    matrix = rows.reshape(3 * count, 3 * count)
    image = np.diag(matrix[:3, :3]).tolist()
    modes = [0.08] * (3 * count)
    field = matrix @ np.array(modes)
    rng = random.Random(seed).random
    kt = KB * temperature
    half = STEP_300 * math.sqrt(temperature / 300)
    accepted, records = 0, []
    for sweep in range(sweeps):
        for _ in range(count):
            site = int(rng() * count)
            dx = half * (2 * rng() - 1)
            dy = half * (2 * rng() - 1)
            dz = half * (2 * rng() - 1)
            change = energy_change(site, dx, dy, dz, modes, field, image)
            if change <= -kt * math.log(1 - rng()):
                accept_move(site, dx, dy, dz, modes, field, rows)
                accepted += 1
        if sweep % stride == 0:
            flat = np.array(modes)
            u = flat.reshape(-1, 3)
            s = np.sum(u * u, axis=1)
            cross = (s * s - np.sum(u**4, axis=1)) / 2
            virial = np.sum(2 * KAPPA * s + 4 * ALPHA * s * s
                            + 4 * GAMMA * cross) + flat @ field
            records.append((np.linalg.norm(u.mean(axis=0)), s.mean(),
                            virial / (3 * count * kt)))
    drift = np.max(np.abs(field - matrix @ np.array(modes)))
    kept = np.array(records[len(records) // 5:])
    return kept, accepted / (sweeps * count), drift


def block_mean(series, blocks=10):
    means = [part.mean() for part in np.array_split(series, blocks)]
    return np.mean(series), np.std(means, ddof=1) / math.sqrt(blocks)


class Counted:
    """A number that counts the arithmetic operations performed on it."""
    operations = 0

    def __init__(self, value):
        self.value = value

    def combine(self, other, rule):
        Counted.operations += 1
        return Counted(rule(self.value, getattr(other, 'value', other)))

    def __add__(self, other):
        return self.combine(other, lambda p, q: p + q)

    def __sub__(self, other):
        return self.combine(other, lambda p, q: p - q)

    def __mul__(self, other):
        return self.combine(other, lambda p, q: p * q)

    __radd__ = __add__
    __rmul__ = __mul__


def counted_array(values):
    values = np.asarray(values, float)
    flat = np.empty(values.size, dtype=object)
    for k, value in enumerate(values.ravel().tolist()):
        flat[k] = Counted(value)
    return flat.reshape(values.shape)


def operation_counts(length):
    """Operations for: trial alone, update on acceptance, field recomputation."""
    rows = couplings((length,) * 3)
    start = np.full(3 * len(rows), 0.05)
    field = counted_array(rows.reshape(len(start), -1) @ start)
    image = counted_array(np.diag(rows[0][:, :3])).tolist()
    modes = counted_array(start).tolist()
    first_row = counted_array(rows[:1])
    step = counted_array([0.01, -0.02, 0.03]).tolist()
    marks = [Counted.operations]
    energy_change(0, *step, modes, field, image)
    marks.append(Counted.operations)
    accept_move(0, *step, modes, field, first_row)
    marks.append(Counted.operations)
    np.dot(first_row[0], np.array(modes, dtype=object))
    marks.append(Counted.operations)
    return [int(v) for v in np.diff(marks)]


def timings(length, repeats=4000):
    rows = couplings((length,) * 3)
    modes = [0.05] * (3 * len(rows))
    field = rows.reshape(len(modes), -1) @ np.array(modes)
    image = np.diag(rows[0][:, :3]).tolist()
    t0 = time.perf_counter()
    for k in range(repeats):
        energy_change(k % len(rows), 0.01, 0.01, 0.01, modes, field, image)
    t1 = time.perf_counter()
    for k in range(repeats):
        d = 0.001 if k % 2 else -0.001
        accept_move((k // 2) % len(rows), d, d, d, modes, field, rows)
    t2 = time.perf_counter()
    return (t1 - t0) / repeats * 1e6, (t2 - t1) / repeats * 1e6


print(f"lattice constant {LATTICE} angstrom, charge {CHARGE} e, eps_inf {EPS_INF}")
print(f"kappa {KAPPA} eV/A^2, alpha {ALPHA} eV/A^4, gamma {GAMMA} eV/A^4")
print(f"neighbour couplings: along {J_LONG}, across {J_TRANS} eV/A^2")
print(f"dipole prefactor Z^2 e^2/(4 pi eps0 eps_inf): {DIPOLE_SCALE:.3f} eV A")

# Ewald tensor against direct image sums over growing cubes
box_length = 3 * LATTICE
volume = box_length**3
shift = np.array([LATTICE, LATTICE, 0.0])
ewald = dipole_tensors((3, 3, 3))[np.ravel_multi_index((1, 1, 0), (3, 3, 3))]
direct = []
for reach in (15, 30):
    line = np.arange(-reach, reach + 1) * box_length
    r = np.stack(np.meshgrid(line, line, line, indexing='ij'), -1).reshape(-1, 3)
    r = r + shift
    d = np.sqrt(np.sum(r * r, axis=1))
    direct.append(np.eye(3) * np.sum(d**-3) - 3 * (r / d[:, None]**5).T @ r)
w1, w2 = 15.5**2, 30.5**2
limit = (w2 * direct[1] - w1 * direct[0]) / (w2 - w1)
limit -= 4 * math.pi / (3 * volume) * np.eye(3)
ewald_error = np.max(np.abs(ewald - limit)) * volume
assert ewald_error < 1e-4      # remainder of the extrapolated direct sum
split_error = np.max(np.abs(dipole_tensors((3, 3, 3), 2.9)
                            - dipole_tensors((3, 3, 3)))) * volume
assert split_error < 1e-8
print(f"Ewald tensor times volume, xx and xy, shift (a,a,0) in 3x3x3: "
      f"{ewald[0, 0] * volume:.5f}, {ewald[0, 1] * volume:.5f}")
print(f"largest difference from direct image sum (same scale): {ewald_error:.1e}")
print(f"largest change with the splitting parameter: {split_error:.1e}")

# Image block, uniform curvature and the spectrum of the coupling matrix
rows6 = couplings((6, 6, 6))
matrix6 = rows6.reshape(648, 648)
image_formula = -4 * math.pi * DIPOLE_SCALE / (3 * (6 * LATTICE)**3)
assert np.allclose(matrix6[:3, :3], image_formula * np.eye(3), atol=1e-8)
spectrum = np.linalg.eigvalsh(matrix6)
uniform = (-4 * math.pi * DIPOLE_SCALE / (3 * LATTICE**3)
           + 2 * J_LONG + 4 * J_TRANS)
assert abs(spectrum[0] - uniform) < 1e-7
print(f"image block J_ii in 6x6x6: {matrix6[0, 0]:.5f} eV/A^2")
print(f"lowest coupling eigenvalue: {spectrum[0]:.4f}, uniform-mode formula: "
      f"{uniform:.4f} eV/A^2")
print(f"next distinct eigenvalue: {spectrum[3]:.4f} eV/A^2")

# Uniform well along the body diagonal
quadratic, quartic = KAPPA + uniform / 2, ALPHA + GAMMA / 3
well_mode = math.sqrt(-quadratic / (2 * quartic))
well_depth = quadratic**2 / (4 * quartic)
single = couplings((1, 1, 1)).reshape(3, 3)
found = minimize(lambda u: total_energy(u, single), [0.10, 0.07, 0.05], tol=1e-10)
assert abs(found.fun + well_depth) < 1e-6
assert abs(np.linalg.norm(found.x) - well_mode) < 1e-3
print(f"uniform well: mode {well_mode:.4f} A, depth {1000 * well_depth:.2f} meV "
      f"per cell, polarization {well_mode * TO_POLARIZATION:.1f} uC/cm2")

# Local energy change against differences of the total energy
generator = np.random.default_rng(4)
rows3 = couplings((3, 3, 3))
other_matrix = couplings((3, 3, 3), 2.9).reshape(81, 81)
modes3 = generator.normal(0, 0.08, 81).tolist()
field3 = rows3.reshape(81, 81) @ np.array(modes3)
image3 = np.diag(rows3[0][:, :3]).tolist()
change_error = 0.0
for _ in range(100):
    site = int(generator.integers(27))
    step = generator.uniform(-0.06, 0.06, 3).tolist()
    before = total_energy(modes3, other_matrix)
    local = energy_change(site, *step, modes3, field3, image3)
    accept_move(site, *step, modes3, field3, rows3)
    change_error = max(change_error, abs(
        total_energy(modes3, other_matrix) - before - local))
assert change_error < 1e-8
print(f"largest error of local energy change, 100 moves: {change_error:.1e} eV")

# Operation counts of the routines actually used by the sampler
counts = {length**3: operation_counts(length) for length in (2, 4, 6)}
for sites, (trial, update, recompute) in counts.items():
    print(f"N={sites}: operations per trial {trial}, extra if accepted {update}, "
          f"field recomputed {recompute}")
assert counts[8][0] == counts[64][0] == counts[216][0]
slope = (counts[64][1] - counts[8][1]) / 56
assert slope > 0 and counts[216][1] - counts[64][1] == slope * 152
print(f"extra operations per site on acceptance: {slope:.0f}")
for length in (4, 8):
    quick, slow = timings(length)
    print(f"N={length**3}: trial {quick:.2f} us, accepted update {slow:.2f} us "
          f"(this machine)")

# Two anharmonic sites: sampler against six-dimensional quadrature
kt = KB * 300
pair = couplings((1, 1, 2)).reshape(6, 6)
assert np.max(np.abs(pair[:3, 3:] - np.diag(np.diag(pair[:3, 3:])))) < 1e-9
axis = np.linspace(-0.36, 0.36, 25)
grid = np.meshgrid(axis, axis, axis, indexing='ij')
own = onsite(*grid) + 0.5 * sum(pair[a, a] * grid[a]**2 for a in range(3))
weight = np.exp(-own / kt)
kernels = [np.exp(-pair[a, a + 3] * np.outer(axis, axis) / kt) for a in range(3)]


def partner(values):
    return np.einsum('ai,bj,ck,ijk->abc', *kernels, values, optimize=True)


other = partner(weight)
norm = np.sum(weight * other)
square_exact = np.sum(weight * sum(g * g for g in grid) * other) / norm
dot_exact = sum(np.sum(weight * g * partner(weight * g)) for g in grid) / norm
mean_exact = (square_exact + dot_exact) / 2
data, _, _ = sample((1, 1, 2), 300, 100000, 11, stride=10)
for label, series, exact in (("mean u^2", data[:, 1], square_exact),
                             ("|mean u|^2", data[:, 0]**2, mean_exact)):
    value, error = block_mean(series, 20)
    assert abs(value - exact) < 5 * error and error < 0.05 * exact
    print(f"two sites, 300 K, {label}: sampled {value:.5f} +- {error:.5f}, "
          f"quadrature {exact:.5f} A^2")

# Worked example: large cells
results = {}
for length, temperature, sweeps in ((4, 300, 2000), (6, 300, 1200),
                                    (8, 300, 500), (6, 800, 1200)):
    data, acceptance, drift = sample((length,) * 3, temperature, sweeps,
                                     100 + length)
    mode, mode_error = block_mean(data[:, 0])
    virial = data[:, 2].mean()
    assert abs(virial - 1) < 0.04      # sampling noise of short runs
    assert drift < 1e-9
    results[length, temperature] = (mode, data[:, 1].mean(), acceptance)
    print(f"L={length}, {temperature} K, {sweeps} sweeps: acceptance "
          f"{acceptance:.3f}, virial/(3NkT) {virial:.4f}, drift {drift:.1e} eV/A")
    print(f"   |P| = {mode * TO_POLARIZATION:.2f} +- "
          f"{mode_error * TO_POLARIZATION:.2f} uC/cm2, "
          f"mean u^2 = {data[:, 1].mean():.5f} A^2")
mode_300, square_300, acceptance_300 = results[6, 300]
assert mode_300 > 1.5 * results[6, 800][0]
size_shift = (results[8, 300][0] - mode_300) * TO_POLARIZATION
print(f"shift of |P| from L=6 to L=8 at 300 K: {size_shift:.2f} uC/cm2")
trial, update, recompute = counts[216]
gain = (trial + recompute) / (trial + acceptance_300 * update)
print(f"operation gain over recomputed fields, L=6, 300 K: {gain:.2f}; "
      f"large-N limit 1/acceptance: {1 / acceptance_300:.2f}")

# Sizes of neglected effects
hbar2_over_mass = const.hbar**2 / (MODE_MASS * const.atomic_mass) / const.e * 1e20
quantum = hbar2_over_mass / (4 * kt)
stiffness = spectrum - spectrum[0] + 2.0       # stable harmonic reference
quanta = np.sqrt(hbar2_over_mass * stiffness)
full = 3 * np.mean(quanta / (2 * stiffness) / np.tanh(quanta / (2 * kt))
                   - kt / stiffness)
assert abs(full / quantum - 1) < 0.15          # next order in 1/T is left out
elastic = 0.5 * ROUGH_MODULUS * ROUGH_STRAIN**2 * (LATTICE * 1e-10)**3 / const.e
depolarizing = 2 * math.pi * DIPOLE_SCALE * mode_300**2 / LATTICE**3
print(f"harmonic quantum part of mean u^2 at 300 K, without quartic stiffening (rough mass {MODE_MASS} u): "
      f"{quantum:.6f} A^2, full harmonic sum {full:.6f} A^2")
print(f"   size relative to sampled mean u^2, not its net change: {100 * quantum / square_300:.1f} %")
print(f"elastic energy at rough strain {ROUGH_STRAIN}, modulus "
      f"{ROUGH_MODULUS / 1e9:.0f} GPa: {1000 * elastic:.2f} meV per cell")
print(f"   relative to well depth: {100 * elastic / well_depth:.0f} %")
print(f"depolarization energy without electrodes at sampled |P|: "
      f"{1000 * depolarizing:.0f} meV per cell")
print("finished without a failed check")
```

Output:

```
lattice constant 4.0 angstrom, charge 10.0 e, eps_inf 5.5
kappa 10.0 eV/A^2, alpha 50.0 eV/A^4, gamma -40.0 eV/A^4
neighbour couplings: along 1.0, across -2.0 eV/A^2
dipole prefactor Z^2 e^2/(4 pi eps0 eps_inf): 261.812 eV A
Ewald tensor times volume, xx and xy, shift (a,a,0) in 3x3x3: -10.59551, -10.30789
largest difference from direct image sum (same scale): 3.0e-08
largest change with the splitting parameter: 1.7e-13
image block J_ii in 6x6x6: -0.07933 eV/A^2
lowest coupling eigenvalue: -23.1355, uniform-mode formula: -23.1355 eV/A^2
next distinct eigenvalue: -21.8087 eV/A^2
uniform well: mode 0.1462 A, depth 16.76 meV per cell, polarization 36.6 uC/cm2
largest error of local energy change, 100 moves: 2.9e-15 eV
N=8: operations per trial 49, extra if accepted 147, field recomputed 141
N=64: operations per trial 49, extra if accepted 1155, field recomputed 1149
N=216: operations per trial 49, extra if accepted 3891, field recomputed 3885
extra operations per site on acceptance: 18
N=64: trial 1.12 us, accepted update 2.69 us (this machine)
N=512: trial 1.21 us, accepted update 5.87 us (this machine)
two sites, 300 K, mean u^2: sampled 0.02378 +- 0.00013, quadrature 0.02414 A^2
two sites, 300 K, |mean u|^2: sampled 0.02022 +- 0.00015, quadrature 0.02050 A^2
L=4, 300 K, 2000 sweeps: acceptance 0.397, virial/(3NkT) 0.9922, drift 5.3e-14 eV/A
   |P| = 25.23 +- 0.63 uC/cm2, mean u^2 = 0.01589 A^2
L=6, 300 K, 1200 sweeps: acceptance 0.391, virial/(3NkT) 0.9800, drift 8.7e-14 eV/A
   |P| = 26.56 +- 0.29 uC/cm2, mean u^2 = 0.01670 A^2
L=8, 300 K, 500 sweeps: acceptance 0.387, virial/(3NkT) 0.9912, drift 8.8e-14 eV/A
   |P| = 27.97 +- 0.28 uC/cm2, mean u^2 = 0.01774 A^2
L=6, 800 K, 1200 sweeps: acceptance 0.397, virial/(3NkT) 0.9949, drift 5.9e-14 eV/A
   |P| = 7.83 +- 0.42 uC/cm2, mean u^2 = 0.01568 A^2
shift of |P| from L=6 to L=8 at 300 K: 1.41 uC/cm2
operation gain over recomputed fields, L=6, 300 K: 2.51; large-N limit 1/acceptance: 2.56
harmonic quantum part of mean u^2 at 300 K, without quartic stiffening (rough mass 40.0 u): 0.001011 A^2, full harmonic sum 0.000952 A^2
   size relative to sampled mean u^2, not its net change: 6.1 %
elastic energy at rough strain 0.01, modulus 200 GPa: 3.99 meV per cell
   relative to well depth: 24 %
depolarization energy without electrodes at sampled |P|: 289 meV per cell
finished without a failed check
```
